# Thickness Scaling of Cylindrical Void Nucleation in Ultrathin Silicon Oxide

## One slice of a void

Consider an oxide film on silicon with a straight cylindrical hole of radius \(r\) through it. Suppose first that the two ends of the hole cost no net energy. A slice of the hole of height \(dz\) then has two energies. Its new sidewall costs \(\gamma\) per area, and the oxide that has decomposed releases a free energy \(g>0\) per volume:

\[
dG=(2\pi r\gamma-\pi r^2g)\,dz .
\]

Every slice has the same bracket. A film of thickness \(d\) is a stack of such slices, so

\[
\Delta G(r)=d\,(2\pi r\gamma-\pi r^2g).
\]

The thickness multiplies the whole curve. It stretches the curve vertically and leaves its maximum at the same radius. Setting the derivative of the bracket to zero gives \(2\pi\gamma-2\pi rg=0\), hence

\[
r^*=\frac{\gamma}{g},\qquad
\Delta G^*=d\left(\frac{2\pi\gamma^2}{g}-\frac{\pi\gamma^2}{g}\right)=\frac{\pi\gamma^2d}{g}.
\]

The critical radius does not depend on thickness, and the barrier is proportional to it. The condition on the ends is essential: their energy scales with \(r^2\) but not with \(d\), and it spoils both statements unless it vanishes or is small.

## Driving force

The film decomposes by

\[
\mathrm{Si}+\mathrm{SiO_2}\rightarrow 2\,\mathrm{SiO(gas)} .
\]

Treat SiO as an ideal gas at temperature \(T\) and pressure \(p\), with chemical potential \(\mu_{\rm SiO}(p)=\mu_0+kT\ln(p/p_0)\), where \(\mu_0\) is its value at a reference pressure \(p_0\). At the equilibrium pressure \(p_{\rm eq}\) the reaction neither gains nor loses free energy, so \(\mu_{\rm Si}+\mu_{\rm SiO_2}=2\mu_{\rm SiO}(p_{\rm eq})\). The free energy released per SiO\(_2\) unit at pressure \(p\) is therefore

\[
\Delta\mu=2\mu_{\rm SiO}(p_{\rm eq})-2\mu_{\rm SiO}(p)
=2kT\ln\frac{p_{\rm eq}}{p}.
\]

The factor 2 counts the two gas molecules. With \(n\) SiO\(_2\) units per volume,

\[
g=n\,\Delta\mu=2nkT\ln\frac{p_{\rm eq}}{p}.
\]

Decomposition is favourable for \(p<p_{\rm eq}\). As \(p\) approaches \(p_{\rm eq}\) from below, \(g\) tends to zero, and the critical radius and barrier of the neutral case both diverge.

## End faces and rim

Let \(\gamma_{\rm ox}\), \(\gamma_{\rm int}\) and \(\gamma_{\rm Si}\) be the energies per area of the oxide surface, the buried interface and bare silicon. Opening the hole removes an area \(\pi r^2\) of each of the first two and creates the same area of the third. The net cost per area is

\[
\Delta\sigma=\gamma_{\rm Si}-\gamma_{\rm ox}-\gamma_{\rm int}.
\]

Allow also a line energy \(\lambda\) per length of rim, counted once around the hole. With isotropic surface energies that do not depend on \(r\) or \(d\), the total is

\[
\Delta G(r)=2\pi r\gamma d+2\pi r\lambda+\pi r^2\Delta\sigma-\pi r^2gd .
\]

Collecting powers of \(r\),

\[
\Delta G(r)=2\pi rA-\pi r^2B,\qquad
A=\gamma d+\lambda,\qquad B=gd-\Delta\sigma .
\]

Take \(A>0\). If \(B>0\), the condition \(2\pi A-2\pi rB=0\) gives \(r^*=A/B\). The second derivative is \(-2\pi B<0\), so this point is a maximum. Substitution gives \(2\pi A^2/B-\pi A^2/B\), or

\[
r^*=\frac{\gamma d+\lambda}{gd-\Delta\sigma},\qquad
\Delta G^*=\frac{\pi(\gamma d+\lambda)^2}{gd-\Delta\sigma}.
\]

If \(B\le0\), the derivative \(2\pi A-2\pi rB\) is positive at every radius. The energy then rises without limit, and a through-hole of any size tends to close. A favourable reaction in the bulk of the film is thus not sufficient: it must also pay for the exposed silicon.

For \(\lambda=0\), define the length \(d_0=\Delta\sigma/g\), which carries the sign of \(\Delta\sigma\). Dividing numerator and denominator by \(gd\) gives

\[
r^*=\frac{\gamma}{g}\,\frac{1}{1-d_0/d},\qquad
\Delta G^*=\frac{\pi\gamma^2d}{g}\,\frac{1}{1-d_0/d}.
\]

The simple law holds for \(\Delta\sigma=0\) and is a good approximation for \(|\Delta\sigma|\ll gd\). To first order, the relative change of both quantities is \(d_0/d\), so the approximation is worst in the thinnest films.

The opposite limit shows a different scaling. If bare silicon is favoured so strongly that \(\Delta\sigma<0\) and \(|\Delta\sigma|\gg gd\), then \(B\approx|\Delta\sigma|\) and

\[
r^*\approx\frac{\gamma d}{|\Delta\sigma|},\qquad
\Delta G^*\approx\frac{\pi\gamma^2d^2}{|\Delta\sigma|}.
\]

Here the faces drive the opening, the critical radius grows linearly with thickness, and the barrier grows quadratically. A measured or computed barrier that follows \(d^2\) would therefore not fit the neutral-face model.

## Number of units in the critical void

For neutral faces and \(\lambda=0\), the sidewall energy at \(r^*\) is \(2\pi r^*\gamma d=2\pi\gamma^2d/g\). The barrier is half of this; the released free energy pays for the other half.

The critical void has lost

\[
N^*=n\pi r^{*2}d
\]

SiO\(_2\) units. This number grows with \(d\) although the radius does not. It also measures how strongly the barrier responds to the driving force. Writing \(g=n\Delta\mu\) and differentiating at fixed \(\gamma\), \(n\) and \(d\),

\[
\frac{d\Delta G^*}{d\Delta\mu}
=\frac{d}{d\Delta\mu}\left(\frac{\pi\gamma^2d}{n\Delta\mu}\right)
=-\frac{\pi\gamma^2d}{n\Delta\mu^2}
=-n\pi d\left(\frac{\gamma}{n\Delta\mu}\right)^2=-N^* .
\]

In \(d/d\Delta\mu\) and \(d\Delta G^*\) the symbol \(d\) denotes differentiation; the factor \(d\) in \(\pi\gamma^2d\) and \(n\pi d\) is the thickness. With neutral faces, the barrier of a thicker film is thus more sensitive to a change of SiO pressure. For \(\Delta\sigma>0\) and \(\lambda=0\), \(N^*\) instead falls with thickness while \(d<3d_0\).

## From barrier to waiting time

Let the radius perform overdamped thermal motion with a diffusion coefficient \(D\) that does not depend on \(r\) or \(d\). Write \(U(r)=\Delta G(r)/kT\). The mean time \(\tau(r)\) to reach a radius \(b\) beyond the barrier obeys

\[
D\,e^{U}\frac{d}{dr}\left(e^{-U}\frac{d\tau}{dr}\right)=-1,
\qquad \tau'(0)=0,\quad \tau(b)=0 .
\]

The first boundary condition prevents negative radii; the second stops the clock at \(b\). One integration from zero gives

\[
\frac{d\tau}{dr}=-\frac{e^{U(r)}}{D}\int_0^r e^{-U(z)}dz ,
\]

and a second, from 0 to \(b\), gives the time from a closed film:

\[
\tau(0)=\frac1D\int_0^b dy\,e^{U(y)}\int_0^y dz\,e^{-U(z)} .
\]

For a barrier much larger than \(kT\), the inner integral comes mainly from small \(z\), where \(U\approx2\pi\gamma dz/kT\). It equals \(kT/(2\pi\gamma d)\) to leading order. The outer integral comes from the barrier top. There the energy is \(\Delta G^*-\pi gd(y-r^*)^2\), and the Gaussian integral is \(\sqrt{kT/(gd)}\,e^{\Delta G^*/kT}\). Hence

\[
\tau(0)\approx\frac{1}{D}\,\frac{kT}{2\pi\gamma d}
\sqrt{\frac{kT}{gd}}\;e^{\Delta G^*/kT}
\propto d^{-3/2}e^{\Delta G^*/kT}.
\]

The power of \(d\) slightly shortens the wait in a thicker film, while the exponential lengthens it. For high barriers the exponential dominates.

## Worked example at 1100 K

The example is ultrathin SiO\(_2\) on silicon. The following inputs are rough or chosen values, not measurements:

- \(n=22\ \mathrm{nm^{-3}}\) and \(p_{\rm eq}/p=30\);
- \(\gamma=\gamma_{\rm ox}=1.0\ \mathrm{J/m^2}\), a chosen value well above the roughly \(0.3\ \mathrm{J/m^2}\) reported for relaxed dry silica;
- \(\gamma_{\rm Si}=1.4\ \mathrm{J/m^2}\) and \(\gamma_{\rm int}=0.4\ \mathrm{J/m^2}\).

The face energies cancel by choice: \(1.4-1.0-0.4=0\). The rim energy is set to zero. In working units \(\gamma=6.2415\ \mathrm{eV/nm^2}\), and \(kT=0.09479\ \mathrm{eV}\). The driving force is

\[
\Delta\mu=2(0.09479)\ln30=0.645\ \mathrm{eV},\qquad
g=22(0.6448)=14.19\ \mathrm{eV/nm^3}.
\]

The critical radius and the barrier per thickness follow:

\[
r^*=\frac{6.2415}{14.186}=0.44\ \mathrm{nm},\qquad
\frac{\Delta G^*}{d}=\frac{\pi(6.2415)^2}{14.186}=8.63\ \mathrm{eV/nm}.
\]

For \(d=1.0\) nm the barrier is 8.63 eV, or \(1.38\times10^{-18}\) J, which is \(91\,kT\). The critical void has lost \(N^*=22\pi(0.44)^2(1.0)\approx13\) units. So small a number means that a continuum surface energy gives only an estimate.

For a rough nucleation rate per area, take a site density \(S=10^{15}\ \mathrm{cm^{-2}}\) and an attempt rate \(kT/h=2.29\times10^{13}\ \mathrm{s^{-1}}\), the same for every thickness:

\[
J\sim S\,\frac{kT}{h}\,e^{-\Delta G^*/kT}.
\]

| \(d\) (nm) | \(\Delta G^*\) (eV) | \(\Delta G^*/kT\) | \(J\) (cm\(^{-2}\) s\(^{-1}\)) |
|---|---|---|---|
| 0.6 | 5.18 | 54.6 | \(10^{4}\) to \(10^5\) |
| 0.8 | 6.90 | 72.8 | about \(10^{-3}\) |
| 1.0 | 8.63 | 91.0 | about \(10^{-11}\) |
| 2.0 | 17.26 | 182.0 | about \(10^{-51}\) |

The radius is 0.44 nm in every row. At fixed temperature, pressure ratio and surface energies, an added 0.1 nm raises the barrier by 0.863 eV, or \(9.1\,kT\), and lowers this rate by a factor of about \(10^4\). The absolute rates are very uncertain, and the size of this trend also rests on the chosen \(\gamma\) and on neutral faces. If \(\gamma\) rises by 10% with the faces kept neutral, the barrier rises by 21%. At 1.0 nm this adds about \(19\,kT\) and lowers the rate by roughly eight powers of ten.

The passage-time integral tests the kinetic formula. Going from 0.6 to 1.0 nm, the barrier changes \(\ln\tau\) by 36.406 and the power law changes it by \(-0.766\), a sum of 35.640. Direct integration gives 35.636. The small difference has a known source. Keeping the quadratic term of \(U\) in the inner integral multiplies it by \(1+kT/(2\Delta G^*)\) to first order. This shifts the logarithm by \(1/(2\times91.0)-1/(2\times54.6)\approx-0.004\), as found.

## How far the neutral-face law can be trusted

### Imperfect cancellation and rim energy

An imbalance of \(\Delta\sigma=+0.2\ \mathrm{J/m^2}\) gives \(d_0=0.088\) nm. In a 1.0 nm film the correction factor is \(1/(1-0.088)=1.10\), so the radius becomes 0.48 nm and the barrier 9.46 eV. The opposite imbalance gives 0.40 nm and 7.93 eV. These shifts are moderate because \(gd\) is large compared with the imbalance. Uncertain surface energies can produce larger ones. With \(\gamma=\gamma_{\rm ox}=0.7\ \mathrm{J/m^2}\) and the other two energies unchanged, \(\Delta\sigma\) is \(0.3\ \mathrm{J/m^2}\) and the general formula gives only 4.87 eV at 1.0 nm. From 0.6 to 2.0 nm the barrier then grows by a factor of 2.8, where proportionality to \(d\) would give 3.3. With \(\gamma=\gamma_{\rm ox}=0.3\ \mathrm{J/m^2}\), \(\Delta\sigma/(gd)\) is 0.51 at 0.6 nm and 0.31 at 1.0 nm. The barriers at 0.6, 1.0 and 2.0 nm are then 0.96, 1.12 and 1.84 eV, a factor of only 1.9. The ratio \(\gamma/g\) is 0.13 nm and the critical void has lost about three units, so for such a surface energy neither the linear law nor the continuum picture can be trusted.

A rim energy of 0.3 eV/nm, an assumed size, multiplies the barrier by \((1+0.3/6.2415)^2=1.10\) at 1.0 nm and gives 9.48 eV. Its relative effect grows as the film gets thinner, since \(\lambda\) is compared with \(\gamma d\).

### Sloping walls

Let the radius increase from \(r\) at the silicon to \(r+td\) at the top, where \(t\) is the wall slope. Put \(r_m=r+td/2\) for the mean radius. The conical wall has area \(2\pi r_md\sqrt{1+t^2}\).

With neutral faces, \(\gamma_{\rm Si}-\gamma_{\rm int}=\gamma_{\rm ox}\). For \(\gamma_{\rm ox}=\gamma\), the end faces therefore contribute

\[
\gamma\pi r^2-\gamma\pi(r+td)^2=-2\pi\gamma td\,r_m .
\]

The volume is \(\pi\int_0^d(r+tz)^2dz=\pi d(r_m^2+t^2d^2/12)\). With \(s=\sqrt{1+t^2}-t\), the energy is

\[
\Delta G=2\pi\gamma sd\,r_m-\pi gd\left(r_m^2+\frac{t^2d^2}{12}\right).
\]

At fixed \(t\) the maximum lies at \(r_m=\gamma s/g\), provided that the bottom radius \(r_m-td/2\) is positive. Its height is

\[
\Delta G^*_t=\pi d\left(\frac{\gamma^2s^2}{g}-\frac{gd^2t^2}{12}\right).
\]

For a slope of 10° from the vertical and \(d=1.0\) nm this is 5.96 eV, 31% below the vertical-wall value. At 25° it is only 2.69 eV, 69% below. The proportionality to \(d\) is also lost through the second term. The cylinder is therefore an imposed shape, not the shape of least energy. The model does not explain why a real wall should be vertical. Nor do its energies prevent thinning from above: with equal oxide surface energies, a wide, smooth and shallow pit in the outer surface has almost no barrier in this continuum description. A steep-walled pit 0.3 nm deep would still have a barrier of 2.6 eV, from the cylinder formula with the pit depth in place of \(d\). Thinning from above is left out by assuming that silicon does not reach the outer surface of a closed film.

### Closed voids in thicker films

A void need not reach the outer surface. Consider one that rests on the silicon inside the oxide. With the neutral faces and equal oxide surface energies used here, each area of exposed silicon replaces interface at a net cost \(\gamma_{\rm Si}-\gamma_{\rm int}=\gamma\). The whole boundary of the void then costs \(\gamma\) per area. For a given volume, a sphere has the least area, so it is the best closed shape. Its energy is

\[
\Delta G_s=4\pi R^2\gamma-\frac{4\pi R^3}{3}g .
\]

The condition \(8\pi R\gamma-4\pi R^2g=0\) gives \(R^*=2\gamma/g=2r^*\). Substitution gives

\[
\Delta G_s^*=\frac{16\pi\gamma^3}{g^2}-\frac{32\pi\gamma^3}{3g^2}
=\frac{16\pi\gamma^3}{3g^2}.
\]

This barrier does not depend on \(d\). The cylinder has the lower barrier when \(\pi\gamma^2d/g<16\pi\gamma^3/(3g^2)\), that is, when

\[
d<\frac{16}{3}\,r^* .
\]

In the example the limit is 2.35 nm and the spherical barrier is 20.2 eV. The critical sphere has a diameter of \(4r^*=1.76\) nm, so it fits into a film of the limiting thickness. Above this thickness the linear law no longer gives the lower of the two barriers. The comparison concerns energy alone: it assumes that SiO can leave a closed void and that silicon can reach the reaction, neither of which is shown here.

### Where the silicon comes from

The main formula assumes that silicon comes from distant steps without changing the surface area. Suppose instead that it is taken from directly beneath the hole. One Si atom is consumed per SiO\(_2\) unit, so a recess of depth \(h\) satisfies \(n_{\rm Si}\pi r^2h=n\pi r^2d\). With \(n_{\rm Si}=50\ \mathrm{nm^{-3}}\),

\[
h=\frac{n}{n_{\rm Si}}d=0.44\,d .
\]

The recess adds a silicon wall of energy \(2\pi rh\gamma_{\rm Si}\), which is also proportional to \(d\). It replaces \(\gamma\) by

\[
\gamma+0.44\,\gamma_{\rm Si}=1.0+0.44(1.4)=1.62\ \mathrm{J/m^2}.
\]

The scaling survives, but the numbers do not. The radius becomes 0.71 nm, and the 1.0 nm barrier rises by a factor \(1.616^2=2.61\) to 22.5 eV. Of the changes tried here, this one raises the barrier most.

## Comparison with real oxide films

Ultrathin oxides on silicon heated in vacuum near 1100 K do decompose through voids that expose silicon. Real films contain defects, which breaks the assumption of a uniform sidewall energy. If a defect halves \(\gamma\) on the sidewall while the faces stay neutral, the barrier falls by a factor of four, because it depends on \(\gamma^2\). For 1.0 nm this gives 2.16 eV, or about \(23\,kT\), instead of \(91\,kT\). The critical radius also halves, to 0.22 nm, and the critical void has lost only about three units, so this barrier shows a trend rather than a reliable value. Within the model, such sites would dominate nucleation even if they were very rare. The factor of one half is illustrative, not a property of a known defect.

The pressure ratio of 30 is also a choice. It means an SiO pressure of about 3% of the equilibrium value. Rough thermochemical data put the equilibrium pressure at 1100 K at the order of \(10^{-3}\) Pa, so in a good vacuum the SiO pressure may be lower than this by a factor of \(10^5\) or more. The driving force is then larger, and the worked example does not describe that case. A ratio of \(10^6\) would give \(r^*=0.11\) nm, less than an Si–O bond length of roughly 0.16 nm. A critical cylinder then has no physical meaning, and an atomistic description is needed.

Film stress matters much less for these numbers. For equal in-plane stresses \(\sigma\), Young's modulus \(E\) and Poisson ratio \(\nu\), the strain in each direction is \(\sigma(1-\nu)/E\). The two directions together store \(\sigma^2(1-\nu)/E\) per volume. Rough values of 0.3 GPa, 70 GPa and 0.17 give 0.0067 eV/nm\(^3\), about 0.05% of \(g\). The film around a hole also relaxes. For a free plate this raises the energy released per hole volume to \(2\sigma^2/E\), still only about 0.1% of \(g\).

## Using the result

Keep \(\gamma\) in eV/nm\(^2\), \(g\) in eV/nm\(^3\) and lengths in nm; \(1\ \mathrm{J/m^2}=6.2415\ \mathrm{eV/nm^2}\). Before using \(r^*=\gamma/g\) and \(\Delta G^*=\pi\gamma^2d/g\), establish the following:

1. The pressure satisfies \(p<p_{\rm eq}\), so that \(g>0\).
2. The ratios \(|\Delta\sigma|/(gd)\) and \(|\lambda|/(\gamma d)\) are small. Otherwise use the general formulas, which also require \(gd>\Delta\sigma\) and \(\gamma d+\lambda>0\).
3. The radius \(r^*\) exceeds atomic spacings, and \(N^*\) is large enough for the accuracy wanted.
4. For neutral faces and \(\gamma_{\rm ox}=\gamma\), the thickness is below \(16r^*/3\).
5. Vertical walls and the assumed silicon supply suit the process.

In the example the first, second and fourth conditions hold for films from 0.6 to 2.0 nm, the second only because the face energies were chosen to cancel and the rim energy was set to zero. The third holds only marginally, and the fifth is an assumption. The numerical output lists the neutral-face values for each thickness and most of the corrections for a 1.0 nm film.

## Table of computed values

```
Temperature: 1100 K
Thermal energy kT: 0.09479 eV
Equilibrium/actual SiO pressure: 30
SiO2 units per volume: 22 nm^-3
Si atoms per volume: 50 nm^-3
Oxide surface and sidewall energy: 1.0 J/m^2
Bare silicon surface energy: 1.4 J/m^2
Buried interface energy: 0.4 J/m^2
Sidewall energy gamma: 6.2415 eV/nm^2
Free energy per SiO2 unit: 0.6448 eV
Driving force g: 14.186 eV/nm^3
Critical radius: 0.4400 nm
Barrier per thickness: 8.627 eV/nm
Attempt rate kT/h: 2.29e+13 s^-1
Site density: 1e+15 cm^-2
d = 0.6 nm: numerical critical radius 0.4400 nm
  barrier 5.176 eV = 54.6 kT
  SiO2 units in critical void: 8.0
  rough nucleation rate: 4.4e+04 cm^-2 s^-1
d = 0.8 nm: numerical critical radius 0.4400 nm
  barrier 6.902 eV = 72.8 kT
  SiO2 units in critical void: 10.7
  rough nucleation rate: 5.5e-04 cm^-2 s^-1
d = 1.0 nm: numerical critical radius 0.4400 nm
  barrier 8.627 eV = 91.0 kT
  SiO2 units in critical void: 13.4
  rough nucleation rate: 6.8e-12 cm^-2 s^-1
d = 1.5 nm: numerical critical radius 0.4400 nm
  barrier 12.941 eV = 136.5 kT
  SiO2 units in critical void: 20.1
  rough nucleation rate: 1.2e-31 cm^-2 s^-1
d = 2.0 nm: numerical critical radius 0.4400 nm
  barrier 17.255 eV = 182.0 kT
  SiO2 units in critical void: 26.8
  rough nucleation rate: 2.0e-51 cm^-2 s^-1
ln passage-time ratio, 1.0 to 0.6 nm: 35.636
  barrier part 36.406, prefactor -0.766
Closed spherical void barrier: 20.24 eV
Cylinder cheaper below thickness: 2.347 nm
Face imbalance tried: +/- 0.2 J/m^2
  length d0 = imbalance/g: 0.0880 nm
  -0.2 J/m^2, 1.0 nm film: 0.4044 nm, 7.930 eV
  +0.2 J/m^2, 1.0 nm film: 0.4824 nm, 9.460 eV
Rim energy 0.3 eV/nm, 1.0 nm film: 9.477 eV
Wall taper 10 deg, 1.0 nm film: 5.959 eV
Silicon recess/oxide thickness: 0.44
  with recess, 1.0 nm film: 0.7110 nm, 22.53 eV
Half sidewall energy, 1.0 nm film: 2.157 eV
Elastic energy at 0.3 GPa: 0.0067 eV/nm^3
Critical radius at pressure ratio 1e+06: 0.1083 nm
```
